**Artificial damping in self-consistent second-Born dynamics of a Hubbard dimer**

The program compares exact and second-Born dynamics of two electrons released from one site of a dimer with hopping J, repulsion U = 1 J and site energies ∓0.25 J. The self-energy is Σ = U²GGG, where G is the full two-time Green's function. The program asserts that the exact density contains at most three frequencies and nearly returns to its initial value, while the second-Born oscillation and spectral memory become much smaller than the exact ones. It also asserts that successive finite-bath problems follow the self-consistent density for longer times, and that the first of them, with four levels, keeps oscillating. Between 30 and 40 ħ/J the rms density oscillation is 0.243 in the exact solution and 0.006 in second Born, with the second-Born energy drifting by at most 0.007 J over the run. After a weak drive, second Born keeps 86% of the exact rms oscillation between 20 and 40 ħ/J, against 7% after the strong drive. For one half-filled site, the program confirms that the undressed second-order kernel reproduces the exact cosine, whereas the self-consistent kernel makes it decay.

## Numerical verification

```python
"""Why self-consistent second-Born dynamics of a driven Hubbard dimer settles.

Result under test: the exact density is a finite sum of cosines, whereas the
self-consistent self-energy Sigma = U^2 G G G acts as an ever growing bath, so
that partly filled levels lose their sharpness and the density oscillation dies.
Units: hopping J = 1, hbar = 1; energies in J, times in hbar/J.
U: on-site repulsion; H1: one-body matrix; densities are per spin.
greater, lesser: two-time functions -i<c c+> and i<c+ c>, block index (time, site).
"""
import numpy as np
import sympy as sp

U = 1.0
SITE_ENERGY = -0.25
H1 = np.array([[SITE_ENERGY, -1.0], [-1.0, -SITE_ENERGY]])
T_END, DT = 40.0, 0.1
KICK = 0.1
ID2 = np.eye(2)


# ---------- exact dynamics in the full Fock space ----------
def annihilators(modes):
    lower, sign = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
    result = []
    for k in range(modes):
        op = np.eye(1)
        for j in range(modes):
            op = np.kron(op, sign if j < k else lower if j == k else ID2)
        result.append(op)
    return result


C = annihilators(4)          # site 1 up, site 2 up, site 1 down, site 2 down
H_FULL = sum(H1[i, j] * C[i + s].T @ C[j + s]
             for s in (0, 2) for i in range(2) for j in range(2))
H_FULL = H_FULL + U * sum(C[i].T @ C[i] @ C[i + 2].T @ C[i + 2] for i in range(2))
LEVELS, VECTORS = np.linalg.eigh(H_FULL)
N1_UP = C[0].T @ C[0]


def pair_state(orbital):
    vacuum = np.zeros(16)
    vacuum[0] = 1.0
    up = orbital[0] * C[0].T + orbital[1] * C[1].T
    down = orbital[0] * C[2].T + orbital[1] * C[3].T
    return up @ down @ vacuum


def exact_states(orbital, times):
    amplitude = VECTORS.T @ pair_state(orbital)
    return VECTORS @ (amplitude[:, None] * np.exp(-1j * np.outer(LEVELS, times)))


def exact_density(orbital, times):
    return np.diag(N1_UP) @ np.abs(exact_states(orbital, times)) ** 2


def exact_memory(orbital, t_late, early_times):
    late = exact_states(orbital, np.array([t_late]))[:, 0]
    norms = []
    for t in early_times:
        early = exact_states(orbital, np.array([t]))[:, 0]
        move = (VECTORS * np.exp(-1j * LEVELS * (t_late - t))) @ VECTORS.T
        block = [[late.conj() @ C[i] @ move @ C[j].T @ early
                  + early.conj() @ C[j].T @ move.conj().T @ C[i] @ late
                  for j in range(2)] for i in range(2)]
        norms.append(np.linalg.norm(block) / np.sqrt(2))
    return np.array(norms)


# ---------- self-consistent second-Born two-time propagation ----------
def one_body_step(h, dt):
    e, v = np.linalg.eigh(h)
    return (v * np.exp(-1j * e * dt)) @ v.conj().T


def kadanoff_baym(orbital, dt, steps):
    size = 2 * (steps + 1)
    greater = np.zeros((size, size), complex)
    lesser = np.zeros_like(greater)
    advanced = np.zeros_like(greater)      # carries the trapezoid end weights
    rho = np.outer(orbital, orbital).astype(complex)
    lesser[:2, :2] = 1j * rho
    greater[:2, :2] = 1j * (rho - ID2)
    density = np.zeros((steps + 1, 2))
    density[0] = np.diag(rho).real
    energy, correlation = np.zeros(steps + 1), np.zeros(steps + 1)
    energy[0] = 2 * np.trace(H1 @ rho).real + U * np.sum(density[0] ** 2)
    coll_g = np.zeros((2, 2), complex)
    coll_l = np.zeros((2, 2), complex)

    def write(k, row_g, row_l, equal):
        new = slice(k, k + 2)
        greater[new, :k], lesser[new, :k] = row_g, row_l
        greater[:k, new], lesser[:k, new] = -row_g.conj().T, -row_l.conj().T
        lesser[new, new], greater[new, new] = equal, equal - 1j * ID2
        advanced[:k, new] = (row_g - row_l).conj().T
        advanced[:2, new] *= 0.5
        advanced[new, new] = 0.5j * ID2

    for n in range(steps):
        k = 2 * (n + 1)
        old_g, old_l = greater[k - 2:k, :k].copy(), lesser[k - 2:k, :k].copy()
        old_equal = old_l[:, -2:]
        scatter = coll_l[:, -2:] + coll_l[:, -2:].conj().T
        h_old = H1 + np.diag(U * density[n])
        move = one_body_step(h_old, dt)
        equal = move @ (old_equal - 1j * dt * scatter) @ move.conj().T
        write(k, move @ (old_g - 1j * dt * coll_g),
              move @ (old_l - 1j * dt * coll_l), equal)
        m = k + 2
        row_g, row_l = greater[k:m, :m], lesser[k:m, :m]
        sigma_g = -U ** 2 * row_g ** 2 * row_l.conj()
        sigma_l = -U ** 2 * row_l ** 2 * row_g.conj()
        retarded = sigma_g - sigma_l
        retarded[:, :2] *= 0.5
        retarded[:, -2:] *= 0.5
        tail = np.vstack([sigma_g, sigma_l]) @ advanced[:m, :m]
        new_g = dt * (retarded @ greater[:m, :m] + tail[:2])
        new_l = dt * (retarded @ lesser[:m, :m] + tail[2:])
        h_mid = 0.5 * (h_old + H1 + np.diag(U * np.diag(equal).imag))
        move = one_body_step(h_mid, dt)
        new_scatter = new_l[:, -2:] + new_l[:, -2:].conj().T
        equal = (move @ (old_equal - 0.5j * dt * scatter) @ move.conj().T
                 - 0.5j * dt * new_scatter)
        write(k, move @ (old_g - 0.5j * dt * coll_g) - 0.5j * dt * new_g[:, :k],
              move @ (old_l - 0.5j * dt * coll_l) - 0.5j * dt * new_l[:, :k], equal)
        coll_g, coll_l = new_g, new_l
        density[n + 1] = np.diag(equal).imag
        correlation[n + 1] = np.trace(-1j * new_l[:, -2:]).real
        energy[n + 1] = (2 * np.trace(H1 @ (equal / 1j)).real
                         + U * np.sum(density[n + 1] ** 2) + correlation[n + 1])
    last = (greater - lesser)[-2:].reshape(2, steps + 1, 2)
    memory = np.sqrt(np.sum(np.abs(last) ** 2, axis=(0, 2)) / 2)
    return density, energy, correlation, memory


# ---------- finite-bath generations: Sigma built from the previous G ----------
def bath_coupling(sites, n_occ):
    occupied, empty = sites[:, :n_occ], sites[:, n_occ:]
    parts = []
    for pair, single in ((empty, occupied), (occupied, empty)):
        p, q = np.triu_indices(pair.shape[1])
        two = pair[:, p] * pair[:, q] * np.where(p == q, 1.0, np.sqrt(2.0))
        parts.append((two[:, :, None] * single.conj()[:, None, :]).reshape(2, -1))
    return U * np.hstack(parts)


def bath_generations(orbital, last, dt, steps):
    other = np.array([-orbital[1], orbital[0]])
    states, n_occ = [np.column_stack([orbital, other]).astype(complex)], [1]
    for g in range(1, last + 1):
        o = n_occ[-1]
        baths = o * (o + 1) // 2 * o
        w = np.zeros((2 + 2 * baths, 2 + 2 * baths), complex)
        w[:2, 0], w[:2, 1 + baths] = orbital, other
        w[2 + baths:, 1:1 + baths] = np.eye(baths)
        w[2:2 + baths, 2 + baths:] = np.eye(baths)
        n_occ.append(1 + baths)
        states.append(w[:, :1 + baths].copy() if g == last else w)

    def rates(current):
        result = []
        for g, w in enumerate(current):
            source = current[max(g - 1, 0)][:2]
            o = n_occ[max(g - 1, 0)]
            filling = np.sum(np.abs(source[:, :o]) ** 2, axis=1)
            change = np.empty_like(w)
            change[:2] = (H1 + np.diag(U * filling)) @ w[:2]
            if g:
                v = bath_coupling(source, o)
                change[:2] += v @ w[2:]
                change[2:] = v.conj().T @ w[:2]
            change *= -1j
            result.append(change)
        return result

    def shifted(base, slope, h):
        return [b + h * s for b, s in zip(base, slope)]

    record = np.zeros((steps + 1, last + 1))
    for n in range(steps + 1):
        record[n] = [np.sum(np.abs(w[0, :o]) ** 2) for w, o in zip(states, n_occ)]
        if n < steps:
            a = rates(states)
            b = rates(shifted(states, a, dt / 2))
            c = rates(shifted(states, b, dt / 2))
            d = rates(shifted(states, c, dt))
            states = [s + dt / 6 * (i + 2 * j + 2 * k + l)
                      for s, i, j, k, l in zip(states, a, b, c, d)]
    return record, [w.shape[0] for w in states]


# ---------- one half-filled site ----------
def site_memory(power, dx, steps):
    """f' = - integral f(x-s)^power f(s) ds, with x = U t / 2."""
    f, slope = np.ones(steps + 1), 0.0
    for n in range(steps):
        f[n + 1] = f[n] + dx * slope
        for _ in range(3):
            values = f[n + 1::-1] ** power * f[:n + 2]
            new_slope = -dx * (values.sum() - 0.5 * (values[0] + values[-1]))
            f[n + 1] = f[n] + 0.5 * dx * (slope + new_slope)
        slope = new_slope
    return f


def dress_poles(poles, weights):
    """One pass G -> Sigma -> G for the half-filled site, frequencies in U/2."""
    sums = (poles[:, None, None] + poles[None, :, None] - poles[None, None, :]).ravel()
    strength = np.einsum('i,j,k->ijk', weights, weights, weights).ravel()
    places, index = np.unique(np.round(sums, 8), return_inverse=True)
    merged = np.bincount(index.ravel(), weights=strength)
    arrow = np.diag(np.concatenate([[0.0], places]))
    arrow[0, 1:] = arrow[1:, 0] = np.sqrt(merged)
    e, v = np.linalg.eigh(arrow)
    return e, v[0] ** 2


# ================= strong drive: pair released from site 1 =================
steps = int(round(T_END / DT))
times = DT * np.arange(steps + 1)
strong = np.array([1.0, 0.0])
born, energy, correlation, memory = kadanoff_baym(strong, DT, steps)
exact = exact_density(strong, times)
fine = kadanoff_baym(strong, DT / 2, steps)[0][::2, 0]
half = steps // 2
step_change = np.max(np.abs(fine - born[:half + 1, 0]))
assert step_change < 0.03
assert np.max(np.abs(born.sum(axis=1) - 1)) < 1e-3
energy_drift = np.max(np.abs(energy - energy[0]))
assert energy_drift < 0.05
late = times >= 30.0
assert born[late, 0].std() < 0.25 * exact[late].std()

# finite number of exact frequencies, long-time mean, near return
amp = VECTORS.T @ pair_state(strong)
terms = amp[:, None] * (VECTORS.T @ N1_UP @ VECTORS) * amp[None, :]
gaps = LEVELS[:, None] - LEVELS[None, :]
exact_mean = terms[np.abs(gaps) < 1e-9].sum()
frequencies = np.unique(np.round(gaps[(np.abs(terms) > 1e-8) & (gaps > 1e-9)], 7))
assert 1 < len(frequencies) <= 3
long_times = np.arange(5.0, 2000.0, 0.05)
long_exact = exact_density(strong, long_times)
assert abs(long_exact.mean() - exact_mean) < 0.01
best = np.argmax(long_exact)
assert long_exact[best] > 0.95

# memory of the two-time spectral function at relative times 20 to 40
memory_born = np.sqrt(np.mean(memory[:half + 1:10] ** 2))
memory_exact = np.sqrt(np.mean(exact_memory(strong, T_END, times[:half + 1:10]) ** 2))
assert memory_born < 0.3 * memory_exact

# growing finite baths follow the self-consistent solution for longer
generations, bath_sizes = bath_generations(strong, 3, DT, half)
deviation = np.abs(generations - fine[:, None])
follow = []
for g in range(4):
    broken = np.nonzero(deviation[:, g] > 0.03)[0]
    follow.append(times[broken[0]] if len(broken) else times[half])
assert follow == sorted(follow) and follow[0] < follow[-1]
early_gap = np.max(deviation[times[:half + 1] <= 3.0, 3])
assert early_gap < 0.02
long_bath = bath_generations(strong, 1, DT, 2000)[0][:, 1]
bath_early, bath_late = long_bath[:500].std(), long_bath[1500:].std()
assert bath_late > 0.5 * bath_early

# ================= weak drive: small rotation of the ground orbital =========
filling = np.array([0.5, 0.5])
for _ in range(300):
    basis = np.linalg.eigh(H1 + np.diag(U * filling))[1]
    filling = 0.5 * filling + 0.5 * basis[:, 0] ** 2
weak = np.cos(KICK) * basis[:, 0] + np.sin(KICK) * basis[:, 1]
born_weak = kadanoff_baym(weak, DT, steps)[0][:, 0]
exact_weak = exact_density(weak, times)
window = times >= 20.0
kept_strong = born[window, 0].std() / exact[window].std()
kept_weak = born_weak[window].std() / exact_weak[window].std()
assert kept_weak > 2 * kept_strong

# strength of the self-energy pole that falls on a partly filled level
rng = np.random.default_rng(4)
v = rng.normal(size=4) + 1j * rng.normal(size=4)
v /= np.linalg.norm(v)
n_test = 0.3
empty_part, full_part = (1 - n_test) * np.outer(v, v.conj()), n_test * np.outer(v, v.conj())
pole = U ** 2 * (empty_part ** 2 * full_part.T + full_part ** 2 * empty_part.T)
direct = (v.conj() @ pole @ v).real
assert abs(direct - U ** 2 * n_test * (1 - n_test) * np.sum(np.abs(v) ** 4) ** 2) < 1e-12
upper_strong, upper_weak = (basis[:, 1] @ strong) ** 2, (basis[:, 1] @ weak) ** 2
spread = np.sum(basis[:, 1] ** 4)
pole_strong = U ** 2 * upper_strong * (1 - upper_strong) * spread ** 2
pole_weak = U ** 2 * upper_weak * (1 - upper_weak) * spread ** 2

# ================= one half-filled site =================
dx, site_steps = 0.02, 1000
x = dx * np.arange(site_steps + 1)
up, down = annihilators(2)
h_site = np.diag(U * (up.T @ up - 0.5 * np.eye(4)) @ (down.T @ down - 0.5 * np.eye(4)))
site_exact = []
for value in x:
    phase = np.exp(1j * h_site * (2 * value / U))
    moved = phase[:, None] * up * phase.conj()[None, :]
    site_exact.append(np.trace(moved @ up.T + up.T @ moved).real / 4)
site_exact = np.array(site_exact)
site_bare = site_memory(0, dx, site_steps)
site_born = site_memory(3, dx, site_steps)
assert np.max(np.abs(site_exact - np.cos(x))) < 1e-10
assert np.max(np.abs(site_bare - site_exact)) < 0.01
tail = x >= 15.0
assert np.max(np.abs(site_born[tail])) < 0.05 < np.max(np.abs(site_exact[tail]))

X, S = sp.symbols('X S', positive=True)
series = sp.Integer(1)
for _ in range(2):
    kernel = sp.expand(series.subs(X, X - S) ** 3 * series.subs(X, S))
    slope = -sp.integrate(kernel, (S, 0, X))
    series = sp.expand(1 + sp.integrate(sp.expand(slope), (X, 0, X)))
born_fourth = series.coeff(X, 4)
nested = up.copy()
for _ in range(4):
    nested = h_site[:, None] * nested - nested * h_site[None, :]
moment = np.trace(nested @ up.T + up.T @ nested) / 4
exact_fourth = sp.nsimplify(moment * (2 / U) ** 4 / 24, rational=True)
missing_fourth = exact_fourth - born_fourth
small = 0.4
assert abs(site_born[int(round(small / dx))]
           - (1 - small ** 2 / 2 + float(born_fourth) * small ** 4)) < 2e-3
assert missing_fourth == -sp.Rational(1, 8)

poles, weights = np.array([0.0]), np.array([1.0])
pole_counts, top_weights = [1], [1.0]
for _ in range(3):
    poles, weights = dress_poles(poles, weights)
    pole_counts.append(len(poles))
    top_weights.append(weights.max())
assert all(a < b for a, b in zip(pole_counts, pole_counts[1:]))

# ================= printed results =================
print(f"repulsion U = {U:.2f} J; site energies = {H1[0,0]:.2f}, {H1[1,1]:.2f} J")
print(f"time step = {DT:.2f} hbar/J; final time = {T_END:.0f} hbar/J")
print("exact frequencies (J/hbar):", " ".join(f"{q:.4f}" for q in frequencies))
print("site-1 density per spin, strong drive: time (hbar/J), exact, second Born")
for t in (0, 1, 2, 3, 5, 8, 12, 16, 20, 25, 30, 35, 40):
    i = int(round(t / DT))
    print(f"  {t:3d}  {exact[i]:.3f}  {born[i, 0]:.3f}")
print(f"exact long-time mean density = {exact_mean:.4f}")
print(f"second-Born mean density, t = 30 to 40 hbar/J = {born[late, 0].mean():.4f}")
print(f"rms oscillation, t = 30 to 40 hbar/J: exact = {exact[late].std():.4f}")
print(f"rms oscillation, t = 30 to 40 hbar/J: Born = {born[late, 0].std():.5f}")
print(f"exact near return: density {long_exact[best]:.4f} at {long_times[best]:.2f} hbar/J")
print(f"largest density change on halving the step, t <= 20 hbar/J = {step_change:.5f}")
print(f"second-Born total energy at start = {energy[0]:.4f} J")
print(f"largest second-Born energy drift = {energy_drift:.5f} J")
print(f"mean correlation energy, t = 30 to 40 hbar/J = {correlation[late].mean():.4f} J")
print(f"rms spectral memory, lag 20 to 40 hbar/J: exact = {memory_exact:.4f}")
print(f"rms spectral memory, lag 20 to 40 hbar/J: Born = {memory_born:.5f}")
print("levels in bath generations 0 to 3:", *bath_sizes)
print("time followed within 0.03 (hbar/J):", " ".join(f"{q:.1f}" for q in follow))
print(f"largest gap of generation 3 for t <= 3 hbar/J = {early_gap:.5f}")
print(f"generation 1 rms oscillation, t = 0 to 50 hbar/J = {bath_early:.4f}")
print(f"generation 1 rms oscillation, t = 150 to 200 hbar/J = {bath_late:.4f}")
print(f"weak drive: rotation angle = {KICK:.2f} rad")
print(f"upper-level filling: strong = {upper_strong:.4f}, weak = {upper_weak:.4f}")
print(f"own-frequency pole strength: strong = {pole_strong:.5f} J^2")
print(f"own-frequency pole strength: weak = {pole_weak:.5f} J^2")
print(f"Born/exact rms ratio, t = 20 to 40 hbar/J: strong = {kept_strong:.4f}")
print(f"Born/exact rms ratio, t = 20 to 40 hbar/J: weak = {kept_weak:.4f}")
print("one site, x = U t/(2 hbar): x, exact f, second-Born f")
for value in (1, 2, 4, 8):
    i = int(round(value / dx))
    print(f"  {value:2d}  {site_exact[i]:.4f}  {site_born[i]:.4f}")
print(f"largest second-Born |f| for x = 15 to 20: {np.max(np.abs(site_born[tail])):.2e}")
print(f"x^4 coefficient: exact {exact_fourth}, Born {born_fourth}, missing {missing_fourth}")
print("one-site pole counts in successive dressings:", *pole_counts)
print("largest pole weight in each:", " ".join(f"{q:.4f}" for q in top_weights))
print("every check passed")
```

It prints:

```
repulsion U = 1.00 J; site energies = -0.25, 0.25 J
time step = 0.10 hbar/J; final time = 40 hbar/J
exact frequencies (J/hbar): 1.7147 2.5404 4.2551
site-1 density per spin, strong drive: time (hbar/J), exact, second Born
    0  1.000  1.000
    1  0.330  0.328
    2  0.448  0.402
    3  0.690  0.884
    5  0.666  0.483
    8  0.675  0.518
   12  0.661  0.633
   16  0.171  0.438
   20  0.571  0.528
   25  0.829  0.485
   30  0.809  0.518
   35  0.500  0.513
   40  0.843  0.504
exact long-time mean density = 0.5561
second-Born mean density, t = 30 to 40 hbar/J = 0.5086
rms oscillation, t = 30 to 40 hbar/J: exact = 0.2427
rms oscillation, t = 30 to 40 hbar/J: Born = 0.00554
exact near return: density 1.0000 at 1095.65 hbar/J
largest density change on halving the step, t <= 20 hbar/J = 0.00405
second-Born total energy at start = 0.5000 J
largest second-Born energy drift = 0.00709 J
mean correlation energy, t = 30 to 40 hbar/J = 0.0809 J
rms spectral memory, lag 20 to 40 hbar/J: exact = 0.7510
rms spectral memory, lag 20 to 40 hbar/J: Born = 0.00001
levels in bath generations 0 to 3: 2 4 14 394
time followed within 0.03 (hbar/J): 1.0 1.7 2.7 4.7
largest gap of generation 3 for t <= 3 hbar/J = 0.01151
generation 1 rms oscillation, t = 0 to 50 hbar/J = 0.2841
generation 1 rms oscillation, t = 150 to 200 hbar/J = 0.2855
weak drive: rotation angle = 0.10 rad
upper-level filling: strong = 0.4174, weak = 0.0100
own-frequency pole strength: strong = 0.06416 J^2
own-frequency pole strength: weak = 0.00260 J^2
Born/exact rms ratio, t = 20 to 40 hbar/J: strong = 0.0668
Born/exact rms ratio, t = 20 to 40 hbar/J: weak = 0.8623
one site, x = U t/(2 hbar): x, exact f, second-Born f
   1  0.5403  0.6274
   2  -0.4161  0.1901
   4  -0.6536  -0.0043
   8  -0.1455  0.0000
largest second-Born |f| for x = 15 to 20: 9.51e-09
x^4 coefficient: exact 1/24, Born 1/6, missing -1/8
one-site pole counts in successive dressings: 1 2 5 26
largest pole weight in each: 1.0000 0.5000 0.5625 0.3308
every check passed
```
